# Valley splitting for 90 percent occupation of two silicon valleys: test program

```python
"""
Result under test: the splitting that puts a fraction f of nondegenerate
electrons into the two favoured valleys of silicon's six is
    bulk-like valleys:       D = kT ln(2 f/(1-f))         (kT ln 18 for f = 0.9)
    (001) layer, one subband
    per valley type:         D = kT [ln(2 f/(1-f)) + 0.5 ln(ml/mt)]
Symbols: kT thermal energy; ml, mt longitudinal and transverse masses;
eta = (Fermi level - edge of the favoured pair)/kT; Xi_u, Xi_d deformation
potentials; C11, C12 elastic constants. Internal units: Hartree atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
MEV = 1e-3 / HARTREE_EV                     # one meV in hartree

temperature = 300.0
target = 0.9
ml, mt = 0.9, 0.2
xi_u_ev, xi_d_ev, c_ratio = 9.0, 1.0, 0.4
kT = const.k * temperature / const.e / HARTREE_EV

# ---------- direct sums over k, unequal grid spacings ----------
SPACINGS = (0.010, 0.011, 0.012)
K_MAX = 0.26


def k_sum(masses, edge, fermi=None):
    """Electron density of one valley, both spins, in 2 or 3 dimensions.
    fermi=None: Boltzmann weights with the Fermi level at zero energy."""
    energy = np.array(edge, dtype=float)
    cell = 1.0
    for axis, mass in enumerate(masses):
        h = SPACINGS[axis]
        count = int(K_MAX / h)
        k = h * np.arange(-count, count + 1)
        energy = energy[..., None] + k**2 / (2 * mass)
        cell *= h / (2 * np.pi)
    if fermi is None:
        weight = np.exp(-energy / kT)
    else:
        weight = 1 / (1 + np.exp((energy - fermi) / kT))
    return 2 * cell * weight.sum()


def pair_fraction_sum(split, dim):
    """Fraction in the +-z valleys from sums over all valley orientations."""
    x_valley = (ml, mt, mt)[:dim]
    y_valley = (mt, ml, mt)[:dim]
    z_valley = (mt, mt, ml)[:dim]
    pair = 2 * k_sum(z_valley, 0.0)
    others = 2 * k_sum(x_valley, split) + 2 * k_sum(y_valley, split)
    return pair / (pair + others)


# ---------- derived formulas ----------
def pair_fraction(split, dos_ratio=1.0):
    return 1 / (1 + 2 * dos_ratio * np.exp(-split / kT))


log_factor = np.log(2 * target / (1 - target))
split_bulk = kT * log_factor
split_layer = kT * (log_factor + 0.5 * np.log(ml / mt))
dos_ratio_layer = np.sqrt(ml / mt)
m_dos = (ml * mt**2) ** (1 / 3)
n_valley = 2 * (m_dos * kT / (2 * np.pi)) ** 1.5
slope = target * (1 - target) / kT

# splittings found numerically from the k sums
root_bulk = brentq(lambda d: pair_fraction_sum(d, 3) - target, 0, 10 * kT,
                   xtol=1e-13)
root_layer = brentq(lambda d: pair_fraction_sum(d, 2) - target, 0, 10 * kT,
                    xtol=1e-13)
assert abs(root_bulk / split_bulk - 1) < 1e-7
assert abs(root_layer / split_layer - 1) < 1e-7

# density of one valley, for each orientation
for masses in ((ml, mt, mt), (mt, ml, mt), (mt, mt, ml)):
    assert abs(k_sum(masses, 0.0) / n_valley - 1) < 1e-7

# fractions at other splittings, and the slope by finite difference
for d in (0.0, 25 * MEV, 100 * MEV):
    assert abs(pair_fraction_sum(d, 3) - pair_fraction(d)) < 1e-7
    assert abs(pair_fraction_sum(d, 2)
               - pair_fraction(d, dos_ratio_layer)) < 1e-7
step = 0.01 * kT
slope_sum = (pair_fraction_sum(split_bulk + step, 3)
             - pair_fraction_sum(split_bulk - step, 3)) / (2 * step)
assert abs(slope_sum / slope - 1) < 1e-3     # finite-difference error


# ---------- degeneracy ----------
def fermi_half(eta):
    """Normalized Fermi integral of order 1/2, with x = t*t."""
    value = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - eta)), 0, 12,
                 epsabs=1e-14, epsrel=1e-11, limit=200)[0]
    return 2 / np.sqrt(np.pi) * value


def degenerate_case(eta):
    low = 2 * fermi_half(eta)
    high = 4 * fermi_half(eta - log_factor)
    return n_valley * (low + high), low / (low + high)


# Fermi-Dirac k sum against the Fermi integral (grid error sets tolerance)
density_sum = k_sum((mt, mt, ml), 0.0, fermi=0.0)
assert abs(density_sum / (n_valley * fermi_half(0.0)) - 1) < 1e-4


def first_correction(eta):
    return (-target * (1 - target) * np.exp(eta)
            * (1 - np.exp(-log_factor)) / 2**1.5)


# the neglected next order is a relative error of order exp(eta)
for eta in (-6.0, -3.0):
    change = degenerate_case(eta)[1] - target
    assert abs(change / first_correction(eta) - 1) < np.exp(eta)
etas = (-6.0, -3.0, 0.0, 3.0)
cases = [degenerate_case(eta) for eta in etas]
assert all(a[1] > b[1] for a, b in zip(cases, cases[1:]))
assert cases[0][1] < target


# ---------- biaxial strain ----------
def valley_shifts_ev(strain):
    """Shifts of the x, y, z valley pairs; surface normal z is stress free."""
    def elastic_energy(ezz):
        return (0.5 * (2 * strain**2 + ezz**2)
                + c_ratio * (strain**2 + 2 * strain * ezz)) / strain**2
    ezz = minimize_scalar(elastic_energy,
                          bracket=(-2 * abs(strain), 2 * abs(strain))).x
    tensor = np.diag([strain, strain, ezz])
    shifts = [xi_d_ev * np.trace(tensor) + xi_u_ev * n @ tensor @ n
              for n in np.eye(3)]
    return np.array(shifts), ezz


split_bulk_ev = split_bulk * HARTREE_EV
strain_needed = split_bulk_ev / (xi_u_ev * (1 + 2 * c_ratio))
shifts, normal_strain = valley_shifts_ev(strain_needed)
assert abs(normal_strain / (-2 * c_ratio * strain_needed) - 1) < 1e-5
assert abs(shifts[0] - shifts[1]) < 1e-12
assert abs((shifts[0] - shifts[2]) / split_bulk_ev - 1) < 1e-5
compressed, _ = valley_shifts_ev(-strain_needed)
assert compressed[2] > compressed[0]         # compression favours the four
fraction_compressed = pair_fraction(
    (compressed[0] - compressed[2]) / HARTREE_EV)
assert fraction_compressed < 1 / 3

# ---------- printed numbers ----------
print(f"temperature: {temperature:.0f} K")
print(f"target pair fraction: {target:.2f}")
print(f"masses ml, mt: {ml:.1f}, {mt:.1f} electron masses")
print(f"thermal energy kT: {kT / MEV:.3f} meV")
print(f"2f/(1-f): {2 * target / (1 - target):.3f}")
print(f"its logarithm: {log_factor:.4f}")
print(f"bulk splitting, formula: {split_bulk / MEV:.2f} meV")
print(f"bulk splitting, k sums: {root_bulk / MEV:.2f} meV")
print(f"bulk splitting: {split_bulk:.6f} hartree")
print(f"slope df/dD at target: {slope * MEV:.5f} per meV")
for d in (0, 25, 50, 75, 100):
    print(f"bulk pair fraction at {d} meV: {pair_fraction(d * MEV):.4f}")
print(f"layer: sqrt(ml/mt) = {dos_ratio_layer:.4f}")
print(f"layer: 0.5 ln(ml/mt) = {0.5 * np.log(ml / mt):.4f}")
print(f"layer splitting, formula: {split_layer / MEV:.2f} meV")
print(f"layer splitting, k sums: {root_layer / MEV:.2f} meV")
print(f"layer splitting: {split_layer:.6f} hartree")
print(f"layer minus bulk: {(split_layer - split_bulk) / MEV:.2f} meV")
print(f"layer pair fraction at zero splitting: "
      f"{pair_fraction(0.0, dos_ratio_layer):.4f}")
print(f"layer pair fraction at the bulk splitting: "
      f"{pair_fraction(split_bulk, dos_ratio_layer):.4f}")
print(f"density-of-states mass, one valley: {m_dos:.4f} electron masses")
print(f"N_v, one valley: {n_valley / BOHR_CM**3:.3e} cm^-3")
print("bulk splitting held fixed, Fermi-Dirac statistics:")
for eta, (density, fraction) in zip(etas, cases):
    print(f"  eta {eta:+.0f}: density {density / BOHR_CM**3:.3e} cm^-3, "
          f"pair fraction {fraction:.5f}")
print(f"first correction to f at eta -3: {first_correction(-3.0):.6f}")
print(f"quadrature change of f at eta -3: {cases[1][1] - target:.6f}")
print(f"Xi_u: {xi_u_ev:.1f} eV; C12/C11: {c_ratio:.1f}")
print(f"in-plane tensile strain needed: {100 * strain_needed:.3f} percent")
print(f"normal strain: {100 * normal_strain:.3f} percent")
print(f"pair fraction at equal compression: {fraction_compressed:.4f}")
print("every check passed")
```

Running it gives:

```
temperature: 300 K
target pair fraction: 0.90
masses ml, mt: 0.9, 0.2 electron masses
thermal energy kT: 25.852 meV
2f/(1-f): 18.000
its logarithm: 2.8904
bulk splitting, formula: 74.72 meV
bulk splitting, k sums: 74.72 meV
bulk splitting: 0.002746 hartree
slope df/dD at target: 0.00348 per meV
bulk pair fraction at 0 meV: 0.3333
bulk pair fraction at 25 meV: 0.5680
bulk pair fraction at 50 meV: 0.7757
bulk pair fraction at 75 meV: 0.9010
bulk pair fraction at 100 meV: 0.9599
layer: sqrt(ml/mt) = 2.1213
layer: 0.5 ln(ml/mt) = 0.7520
layer splitting, formula: 94.16 meV
layer splitting, k sums: 94.16 meV
layer splitting: 0.003460 hartree
layer minus bulk: 19.44 meV
layer pair fraction at zero splitting: 0.1907
layer pair fraction at the bulk splitting: 0.8093
density-of-states mass, one valley: 0.3302 electron masses
N_v, one valley: 4.761e+18 cm^-3
bulk splitting held fixed, Fermi-Dirac statistics:
  eta -6: density 2.621e+16 cm^-3, pair fraction 0.89993
  eta -3: density 5.186e+17 cm^-3, pair fraction 0.89852
  eta +0: density 8.324e+18 cm^-3, pair fraction 0.87531
  eta +3: density 5.861e+19 cm^-3, pair fraction 0.72908
first correction to f at eta -3: -0.001496
quadrature change of f at eta -3: -0.001478
Xi_u: 9.0 eV; C12/C11: 0.4
in-plane tensile strain needed: 0.461 percent
normal strain: -0.369 percent
pair fraction at equal compression: 0.0270
every check passed
```
